# Thermal damping of Shubnikov–de Haas oscillations, derived in two ways

Take a GaAs-like channel in a field of 1 T, with conductivity oscillations whose relative amplitude would be 0.362 at zero temperature. At 1.5 K the amplitude is 0.258, and at 4.2 K it is 0.048. If all the weakening is blamed on disorder, the quantum lifetime comes out as 0.44 ps from the first number and 0.27 ps from the second, although the model contains a fixed lifetime of 0.5 ps. The missing factor is thermal, and it depends on the cyclotron mass. Without it the lifetime is wrong and the mass cannot be found from the temperature dependence.

## The statement and its conventions

Let \(E\) be the energy from the subband edge, \(\mu\) the chemical potential and \(\omega_c=eB/m\) the cyclotron frequency. Energies are in meV and temperatures in K. Suppose that the zero-temperature conductivity, as a function of Fermi energy, contains the harmonic

\[
Q_0(E)=A\cos(bE+\varphi),\qquad b=\frac{2\pi s}{\hbar\omega_c},\qquad s=1,2,\dots
\]

At temperature \(T\) it becomes

\[
Q(\mu,T)=A\,\frac{X_s}{\sinh X_s}\cos(b\mu+\varphi),\qquad
X_s=sX,\qquad X=\frac{2\pi^2kT}{\hbar\omega_c}.
\]

The electrons are independent and scatter elastically. The spectrum and the scattering do not depend on temperature, \(A\) and \(\omega_c\) are constant over the thermal window, and \(kT\ll\mu\). I write \(R_s=X_s/\sinh X_s\), and \(R=R_1\).

**Where the harmonics come from.** Landau levels lie at \(\hbar\omega_c(n+\tfrac12)\). Give each a Lorentzian profile of half-width \(\Gamma=\hbar/2\tau_q\), where \(\tau_q\) is the quantum lifetime. Far above the band edge the ladder may be continued to negative \(n\), since this adds only a smooth background. The density of states \(g\), divided by its zero-field value \(g_0\), is then periodic in \(E\). Its Fourier coefficients are the transform of one Lorentzian centred at \(\hbar\omega_c/2\):

\[
c_s=e^{-i\pi s}e^{-2\pi|s|\Gamma/\hbar\omega_c}=(-1)^sD^{|s|},\qquad
D=e^{-\pi/\omega_c\tau_q}.
\]

Hence \(g/g_0=1+2\sum_{s\ge1}(-D)^s\cos(2\pi sE/\hbar\omega_c)\).

When \(\omega_c\tau_{tr}\gg1\), with \(\tau_{tr}\) the transport lifetime, an electron diffuses by steps of a cyclotron radius. The squared radius is proportional to \(E\). In this model the scattering rate is proportional to \(g\), and so is the number of carriers at the Fermi level, which gives \(\sigma_{xx}\propto E(g/g_0)^2\). The Fourier coefficients of the square are

\[
\sum_k c_kc_{-k}=\sum_kD^{2|k|}=\frac{1+D^2}{1-D^2},\qquad
\sum_kc_kc_{1-k}=-2(D+D^3+\dots)=-\frac{2D}{1-D^2}.
\]

The cosine amplitude is twice the second coefficient. Relative to the mean, the first harmonic is therefore \(-4D/(1+D^2)\) times \(\cos(2\pi E/\hbar\omega_c)\). The thermal factor does not depend on this particular prefactor.

## First derivation: averaging over the thermal window

A response linear in the occupation \(f\) has the form \(Q(\mu,T)=\int_0^\infty f(E)\,q(E)\,dE\), where \(q\) is independent of \(T\) and \(\mu\). Define \(Q_0(E)=\int_0^Eq(E')\,dE'\), which is the response at zero temperature with Fermi energy \(E\). Integration by parts gives

\[
Q(\mu,T)=\bigl[fQ_0\bigr]_0^\infty+\int_0^\infty\left(-\frac{\partial f}{\partial E}\right)Q_0(E)\,dE .
\]

The boundary term vanishes because \(Q_0(0)=0\) and \(f\) decays exponentially at high energy. The argument covers both \(\sigma_{xx}\) and \(\sigma_{xy}\). A single harmonic need not vanish at \(E=0\), but the full response does, and the convolution acts on each of its parts separately.

With \(x=(E-\mu)/kT\) and \(f=1/(e^x+1)\),

\[
-\frac{\partial f}{\partial E}=\frac{1}{kT}\frac{e^x}{(e^x+1)^2}=\frac{h(x)}{kT},\qquad
h(x)=\frac{1}{4\cosh^2(x/2)} .
\]

The function \(h\) is even and has unit area. The lower limit in \(x\) is \(-\mu/kT\); moving it to \(-\infty\) adds a weight of order \(e^{-\mu/kT}\). Since \(dE=kT\,dx\),

\[
Q=A\int_{-\infty}^{\infty}h(x)\cos(b\mu+\varphi+ax)\,dx,\qquad a=bkT=\frac{2\pi skT}{\hbar\omega_c}.
\]

Expand the cosine of the sum. The term with \(\sin ax\) is odd and integrates to zero, so the phase is unchanged and the amplitude is multiplied by

\[
I(a)=\int_{-\infty}^{\infty}h(x)\,e^{iax}\,dx .
\]

To evaluate it, integrate \(h(z)e^{iaz}\) anticlockwise around the rectangle with lower edge on the real axis and upper edge at \(\operatorname{Im}z=2\pi\). The vertical sides vanish as they recede, because \(h\) falls as \(e^{-|\operatorname{Re}z|}\) and \(|e^{iaz}|\le1\) there. On the upper edge \(h(x+2\pi i)=h(x)\), while the exponential gains the factor \(e^{-2\pi a}\). That edge is traversed from right to left, so the two edges together give \(I(1-e^{-2\pi a})\).

The enclosed singularity is at \(z=i\pi\). Put \(z=i\pi+u\). Then \(\cosh(z/2)=i\sinh(u/2)\), and

\[
h=-\frac{1}{4\sinh^2(u/2)}=-\frac{1}{u^2}+O(1),\qquad
e^{iaz}=e^{-\pi a}(1+iau+\dots).
\]

There is no \(1/u\) term in \(h\), because it is even in \(u\). The coefficient of \(1/u\) in the product, which is the residue, is \(-ia\,e^{-\pi a}\). The residue theorem gives

\[
I(1-e^{-2\pi a})=2\pi i\,(-ia\,e^{-\pi a})=2\pi a\,e^{-\pi a}.
\]

Dividing by the bracket and multiplying numerator and denominator by \(e^{\pi a}\),

\[
I=\frac{2\pi a}{e^{\pi a}-e^{-\pi a}}=\frac{\pi a}{\sinh\pi a}.
\]

So \(X_s=\pi a=2\pi^2skT/\hbar\omega_c\). One factor of \(\pi\) comes from the phase \(2\pi sE/\hbar\omega_c\), the other from the distance of the pole from the real axis.

As a test, cosines with \(s=1,2,3\) were averaged by direct quadrature from the band edge, at 1.5, 2.0, 3.0 and 4.2 K. The largest departure from the formula, for unit amplitude, was \(2\times10^{-15}\).

## Second derivation: summing over the poles of the occupation

The second road keeps \(f\) itself, does not integrate by parts, and retains the band edge. The spectral density of the same harmonic is

\[
q(E)=\frac{dQ_0}{dE}=-Ab\sin(bE+\varphi)=\operatorname{Re}\left[ibA\,e^{i\varphi}e^{ibE}\right],
\]

so the integral required is

\[
J=\int_0^\infty f(E)\,e^{ibE}\,dE .
\]

Treat \(E\) as complex. The poles of \(f\) lie where \(e^{(E-\mu)/kT}=-1\). Those in the upper half-plane are

\[
E_j=\mu+i\pi kT(2j+1),\qquad j=0,1,2,\dots
\]

At each pole the derivative of the denominator \(e^{(E-\mu)/kT}+1\) is \(-1/kT\), so the residue of \(f\) is \(-kT\).

Close the path in the first quadrant: along the real axis, up at large real energy, back along \(\operatorname{Im}E=2\pi kTN\) with integer \(N\), and down the imaginary axis. The right side vanishes because \(f\) does. On the top edge \(f\) repeats its real-axis values, since it has period \(2\pi ikT\), while the exponential contributes \(e^{-2\pi bkTN}\), which vanishes as \(N\to\infty\). The imaginary axis is traversed downwards, with \(E=iy\). Moving its contribution to the other side,

\[
J=2\pi i\sum_{j=0}^\infty(-kT)\,e^{ib\mu}e^{-(2j+1)\pi bkT}
+i\int_0^\infty f(iy)\,e^{-by}\,dy .
\]

On the imaginary axis \(|e^{(iy-\mu)/kT}|=e^{-\mu/kT}\), so \(f(iy)=1\) up to a correction of that order, and the last term is \(i/b\). With \(X_s=\pi bkT\), the geometric series is

\[
\sum_{j=0}^\infty e^{-(2j+1)X_s}=\frac{e^{-X_s}}{1-e^{-2X_s}}=\frac{1}{2\sinh X_s}.
\]

Therefore

\[
J=-\frac{i\pi kT}{\sinh X_s}e^{ib\mu}+\frac ib .
\]

Multiply by \(ibA\,e^{i\varphi}\) and take the real part. Since \(ib\cdot(-i\pi kT)=\pi bkT=X_s\) and \(ib\cdot i/b=-1\),

\[
\int_0^\infty fq\,dE=A\frac{X_s}{\sinh X_s}\cos(b\mu+\varphi)-A\cos\varphi .
\]

The last term is \(-Q_0(0)\): integrating \(q\) from the edge gives the change of the harmonic from its edge value. It does not depend on \(\mu\). The oscillating part agrees with the first derivation.

## What the two forms say about the limits

For small \(X\), \(\sinh X\simeq X+X^3/6\), so \(R\simeq1-X^2/6\). The thermal window then covers a small part of a period, and the loss is quadratic in temperature.

For large \(X\), the first pole dominates and \(R\simeq2Xe^{-X}\). The terms left out are smaller by a relative amount of order \(e^{-2X}\). This is \(3\times10^{-4}\) at 4.2 K in the example but 5 % at 1.5 K. Where the approximation holds, amplitude divided by temperature falls exponentially with \(T\), and the slope of its logarithm is \(-2\pi^2km/(\hbar eB)\) at fixed field.

The exponent can be compared with disorder. A Lorentzian level of half-width \(\Gamma\) gives \(e^{-2\pi\Gamma/\hbar\omega_c}\). Setting \(\Gamma=\pi kT\) reproduces \(e^{-X}\), so in this limit heat acts on the exponent like an added half-width \(\pi kT\). The prefactor \(2X\) shows that the thermal kernel is not itself a Lorentzian.

## When the amplitude or the mass depends on energy

The model conductivity has an amplitude proportional to \(E\). Write it as \(A(1+kTx/\mu)\), with \(A\) its value at \(\mu\), and let \(\theta=b\mu+\varphi\) for \(s=1\). The extra term requires

\[
\int x\,h(x)\cos(\theta+ax)\,dx=-\sin\theta\int x\,h(x)\sin(ax)\,dx=I'(a)\sin\theta,
\]

because \(I'(a)=-\int xh\sin(ax)\,dx\). From \(I=X/\sinh X\) with \(X=\pi a\), \(I'=\pi R(1/X-\coth X)\). The averaged harmonic is

\[
AR\,[\cos\theta-\delta\sin\theta],\qquad
\delta=\frac{\pi kT}{\mu}\left(\coth X-\frac1X\right).
\]

Its magnitude is \(AR\sqrt{1+\delta^2}\). To first order in \(\delta\), the slope of the amplitude shifts the phase by \(\delta\) and leaves the magnitude alone.

If the band is not parabolic, the phase \(\theta(E)\) is not linear in energy. Expanding it about \(\mu\) gives \(\theta(\mu)+\theta'(\mu)kTx+\dots\), so that \(a=kT\theta'(\mu)\) and

\[
X=\pi kT\,\theta'(\mu).
\]

For \(\theta=2\pi E(1+\alpha E)/\hbar\omega_c\), with \(\omega_c\) formed from the band-edge mass \(m\), the mass that enters \(X\) is \(m(1+2\alpha\mu)\), the cyclotron mass at the Fermi level. The next term of the expansion, \(\tfrac12\theta''(kTx)^2\), is even in \(x\). To first order it multiplies the average by \(1+i\times\text{(real)}\), which turns the phase; the magnitude changes at second order.

With a rough \(\alpha=0.7\) eV\(^{-1}\), quadrature of the curved phase at 4.2 K gives \(R=0.1243\). The local mass, \(0.0683\,m_e\), gives the same value to these digits. The edge mass gives 0.1324, which is 6.5 % too high relative to the quadrature.

## A GaAs-like channel at 1 T

The parameters are \(m=0.067\,m_e\), density \(4\times10^{11}\) cm\(^{-2}\), \(\tau_q=0.5\) ps and \(\tau_{tr}=10\) ps. The band is parabolic. The field is held at 1 T while a gate changes the density, so \(X\) stays constant during a sweep.

The cyclotron energy is 1.728 meV and the Fermi energy 14.29 meV. At 4.2 K, \(kT=0.3619\) meV, and

\[
X=\frac{2\pi^2\times0.36193}{1.7279}=4.135,\qquad R=\frac{4.135}{\sinh4.135}=0.132 .
\]

For the disorder factor, \(\omega_c\tau_q=1.3126\) gives \(D=e^{-\pi/1.3126}=0.0913\) and \(4D/(1+D^2)=0.362\). The predicted relative amplitude is \(0.362\times0.132=0.048\).

An explicit sum over the Landau levels of the continued ladder, thermally averaged at fixed \(\mu\), gives 0.2578, 0.2032, 0.1120 and 0.0481 at 1.5, 2.0, 3.0 and 4.2 K. The formula without \(\delta\) gives 0.2578, 0.2031, 0.1119 and 0.0480. At 4.2 K the sum is higher by about 0.2 %, in line with the predicted excess \(\delta^2/2=0.18\) % for \(\delta=0.060\). The tails of the fictitious levels below the band edge supply a fraction of about \(\Gamma/\pi\mu=1.5\) % of \(g\). Without them the relative amplitude would be higher by about this fraction at every temperature, which leaves the fitted mass almost unchanged. The amplitude falls to half its zero-temperature value at \(X=2.18\), here 2.2 K. At fixed field this temperature is inversely proportional to the mass.

To see how amplitude errors enter a fitted mass, differentiate \(\ln R=\ln X-\ln\sinh X\), using \(X\propto m\):

\[
\frac{\partial\ln R}{\partial\ln m}=1-X\coth X .
\]

This is \(-0.64\) at 1.5 K and \(-3.14\) at 4.2 K. The ratio of the two amplitudes therefore changes by 2.5 % for each 1 % of mass. A fit of the fixed-\(\mu\) amplitudes at all four temperatures returns the mass to \(-0.07\) %. The estimate from the end points is \(-0.18/2.5=-0.07\) %, so the \(\delta^2\) term explains the error.

**Fixed density.** A gate sets the density, not \(\mu\). Integrating the thermally averaged density of states gives, to first order in \(D\),

\[
\frac{n}{g_0}=\mu-\frac{\hbar\omega_c}{\pi}DR\sin\theta .
\]

Let \(\theta_n=2\pi n/(g_0\hbar\omega_c)\) be the phase set by the density. Then \(\theta=\theta_n+2DR\sin\theta_n\) to this order, and

\[
-4DR\cos\theta\simeq-4DR\cos\theta_n+4D^2R^2(1-\cos2\theta_n).
\]

The mean and the second harmonic change at order \(D^2\). At fixed \(\mu\) the second harmonic of the model is \(6D^2R_2\cos2\theta\) to leading order, so at fixed density its coefficient becomes \(6D^2R_2-4D^2R^2\). It does not follow \(R_2\), and in the example it is already negative at 1.5 K. The cosine part of the first harmonic changes at order \(D^3\), a relative change of order \(D^2\). Because the mean conductivity is proportional to \(E\), the oscillation of \(\mu\) also adds a term \((\hbar\omega_c/\pi\mu)DR\sin\theta_n\). It shifts the phase by about \(\hbar\omega_c/4\pi\mu=0.01\) rad and changes the magnitude by less than 0.1 %. At 1.5 K the mean rises by \(4D^2R^2=1.7\) %, which lowers the relative amplitude. This is not the whole effect, since the relative change of the first harmonic is of the same order. The full level sum gives a drop of 1.4 % at 1.5 K and no visible change at 4.2 K. The temperature dependence looks weaker, and the fitted mass is 0.6 % too low.

**Resistivity.** Suppose that the measured quantity is \(\rho_{xx}=\sigma_{xx}/(\sigma_{xx}^2+\sigma_{xy}^2)\). For weak oscillations its change is linear in those of \(\sigma_{xx}\) and \(\sigma_{xy}\), so the first harmonic keeps the factor \(R\) to leading order. In a density sweep the second harmonic does not follow \(R_2\), for the reason given above. Here \(\omega_c\tau_{tr}=26\), hence \(\rho_{xx}\simeq\sigma_{xx}/\sigma_{xy}^2\). With the smooth density dependence of \(\sigma_{xy}\) divided out, the inversion changes the relative amplitude by at most 0.013 % at the four temperatures. This uses the classical relation \(\sigma_{xy}=ne/B-\sigma_{xx}/(\omega_c\tau_{tr})\). With it, the changes of \(\sigma_{xx}^2\) and \(\sigma_{xy}^2\) in the denominator cancel to first order when \(\sigma_{xx}\simeq\sigma_{xy}/(\omega_c\tau_{tr})\), so the small value depends on that relation. With \(\sigma_{xy}=ne/B\) alone the change is about \(2/(\omega_c\tau_{tr})^2=0.3\) %, nearly the same at all four temperatures, so the fitted mass is hardly affected.

## Beside a real channel

The parameters are rough values for a modulation-doped GaAs channel; the implied mobility is \(2.6\times10^5\) cm\(^2\)/Vs. A triangular-well estimate puts the second subband 29 meV above the first, but it assumes a constant field. In a real well the electrons screen the field away from the interface, which can reduce the gap to a value comparable with the Fermi energy. That only one subband is occupied is therefore an assumption here, to be checked for a given structure. With the bare \(g\) factor, roughly \(-0.44\), the spin factor is 0.999 and does not depend on temperature. Exchange between the electrons can enhance \(g\) in a real channel; that effect is not included here. The fitted mass also relies on a \(\tau_q\) that varies neither with temperature nor with energy over the thermal window. If \(1/\tau_q\) rose by 1 % per kelvin, an assumed figure, the fit at fixed field, with the amplitude taken proportional to \(D\), would give a mass 2.6 % too high, because the extra damping would be read as thermal. Nonparabolicity has a comparable size. The in-plane energy alone raises the mass by \(2\alpha\mu\approx2\) % above its value at the subband edge. The kinetic energy of confinement, roughly 10 meV in such a well, adds to this, so that with the same \(\alpha\) the total rise over the bulk band-edge mass is about 3 to 4 %. This is not an error of the fit: for independent electrons it returns the cyclotron mass at the Fermi level. Interactions between the electrons, which also change the measured mass, are not included. The output also evaluates the formula at 300 K, but that value has no physical meaning: \(kT\) is then 26 meV, above the Fermi energy, so the condition \(kT\ll\mu\) fails. Elastic scattering is no longer a fair assumption there either. The mass found here is a low-temperature quantity, and using it at room temperature requires a separate argument.

## What each derivation assumes

Both derivations need independent electrons, elastic scattering, and a spectral function \(q\) that does not change with \(T\) or \(\mu\). If heating changes the scattering, neither gives the whole temperature dependence. Both also need \(kT\ll\mu\), though it enters differently. In the first it allows the thermal window to be extended below the band edge; in the second it makes \(f=1\) on the imaginary axis. In the example the correction is of order \(e^{-\mu/kT}=7\times10^{-18}\) at 4.2 K.

They differ in what they ask of the conductivity. The convolution needs \(Q_0\) at real energies within several \(kT\) of \(\mu\). It can be done numerically for any computed \(Q_0\), or for one measured at a temperature so low that its own thermal damping is negligible, provided that it is known as a function of Fermi energy. A gate sweep gives it as a function of density, and because \(\mu\) oscillates with density, the density axis must first be converted to energy. The convolution also gives the corrections for a sloping amplitude or a curved phase directly. Complex energies enter merely as a means of evaluating \(I(a)\).

The pole sum needs the harmonic at the complex energies \(\mu+i\pi kT(2j+1)\), and needs it to decay upwards in the complex plane. A pure exponential satisfies this, but an amplitude known from data on the real axis has no such continuation without a model. In return, the band-edge constant appears explicitly, and the large-\(X\) limit is the first term of a series whose remainder is known.

The numerical output below gives the full set of values.

## Values computed for the example and the checks

```
mass: 0.067 m_e; field: 1.0 T
density: 4.0e+11 cm^-2
tau_q: 0.5 ps; tau_tr: 10.0 ps
transport mobility: 2.63e+05 cm2/Vs
cyclotron energy: 1.7279 meV
Fermi energy: 14.292 meV; E_F/cyclotron energy: 8.271
level half-width: 0.6582 meV
w_c tau_q: 1.313; w_c tau_tr: 26.25
Dingle factor D: 0.0913; 4D/(1+D^2): 0.3622
X for m = m_e, per (K/T): 14.693
X per kelvin in the example: 0.9844 1/K
T (K) | kT (meV) | X | X/sinh X | phase shift (rad)
  1.5 | 0.1293 | 1.4767 | 0.7117 | 0.0123
  2.0 | 0.1723 | 1.9689 | 0.5607 | 0.0201
  3.0 | 0.2585 | 2.9533 | 0.3090 | 0.0379
  4.2 | 0.3619 | 4.1347 | 0.1324 | 0.0604
relative first-harmonic amplitude from the level sum:
T (K) | fixed mu | formula 4D/(1+D^2) X/sinh X | fixed density
  1.5 | 0.25782 | 0.25778 | 0.25428
  2.0 | 0.20315 | 0.20309 | 0.20122
  3.0 | 0.11200 | 0.11191 | 0.11167
  4.2 | 0.04805 | 0.04796 | 0.04805
largest quadrature error of X/sinh X: 2.1e-15
mass fitted, fixed mu: 0.06695 m_e (-0.07 %)
mass fitted, fixed density: 0.06659 m_e (-0.61 %)
assumed rise of 1/tau_q: 1.0 % per K
mass fitted with that rise: 0.06872 m_e (+2.57 %)
amplitude shift, half levels and double step: 7.9e-05
largest change from sigma_xx to rho_xx: 0.013 %
nonparabolicity (rough): 0.7 1/eV
local mass at E_F: 0.06834 m_e
R at 4.2 K, nonparabolic: quadrature 0.12433, local mass 0.12433, edge mass 0.13241
g factor (rough): -0.44; spin factor: 0.99893
relative permittivity (rough): 12.9
triangular-well field: 0.0281 MV/cm
second subband above first (rough): 28.8 meV
band-edge tail exp(-E_F/kT) at 4.2 K: 7.1e-18
half damping: X = 2.1773, T = 2.212 K
300 K: X = 295.3, log10(X/sinh X) = -125.5
```
